**Thickness spread of a powder coated through random visits to a dose zone**

The program tests the relative thickness spread $r=1/\sqrt{n(e^m-1)}$, where $n$ is the number of cycles and $m$ the Poisson mean number of visits per particle and cycle. It asserts that this law agrees with the layer distribution built cycle by cycle for 20 pairs of $m$ and $n$. It also asserts agreement within 2% with a simulation of 20,000 particles whose visits are separated by exponential waiting times. For $m=2$ and $n=50$ the law gives 5.59% and the simulation 5.58%. Further assertions cover the $m$ needed for a target spread, the gas flux, incomplete saturation, missed water doses, lasting differences in $m$ and memory between cycles. Among the cases of neglected effects computed here, at a mean $m=2$ and $n=50$, a lasting ±20% variation in $m$ between particles changes the spread most, raising it to 8.71% with a floor of 6.51% for many cycles. This ranking depends on the strengths of the effects, which are chosen values and not measurements, and on the assumption that all visits last equally long.

## Numerical verification

```python
"""
Result under test: relative thickness spread of a powder coated by
atomic layer deposition,
    r = std(h)/mean(h) = 1/sqrt(n*(exp(m)-1)).
n : number of cycles
m : mean number of visits of a particle to the dose zone per cycle
    (Poisson, independent between particles and between cycles)
h : thickness = g * (number of cycles with at least one visit)
g : growth per saturated cycle
p : probability of at least one visit in a cycle
Further checks size the effects that this simple law neglects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.stats import poisson


def spread_law(m, n):
    return 1 / np.sqrt(n * np.expm1(m))


def layer_distribution(stay, grow, start, n):
    """Exact distribution of the number of layers after n cycles.
    stay[i, j], grow[i, j]: probability to pass from surface state i
    to state j in one cycle without / with growth of one layer."""
    prob = np.zeros((len(start), n + 1))
    prob[:, 0] = start
    for _ in range(n):
        new = stay.T @ prob
        new[:, 1:] += (grow.T @ prob)[:, :-1]
        prob = new
    return prob.sum(axis=0)


def moments(dist):
    count = np.arange(len(dist))
    mean = dist @ count
    return mean, dist @ (count - mean) ** 2


def rel_spread(dist):
    mean, var = moments(dist)
    return np.sqrt(var) / mean


def visit_distribution(m, n):
    """Layers from Poisson visits with saturation in each cycle."""
    weights = poisson.pmf(np.arange(0, 120), m)
    miss = np.array([[weights[0]]])
    hit = np.array([[weights[1:].sum()]])
    return layer_distribution(miss, hit, np.array([1.0]), n)


# ---- inputs of the worked example (rough typical values) ----
g = 0.11            # nm per cycle
n = 50
m = 2.0
target = 0.02       # wanted relative spread
T = 450.0           # K
pressure_torr = 0.1
visit_time = 0.1    # s
reaction_prob = 1e-3
site_area = 0.25    # nm^2 per adsorbed precursor molecule
molar_mass = 72.09  # g/mol, trimethylaluminium
m_water = 2.0       # mean visits to the water dose per cycle
m_variation = 0.20  # half the powder at m(1+x), half at m(1-x)
rho = 0.3           # hit/miss correlation of successive cycles

# ---- main law against the full distribution ----
for m_test in (0.05, 0.5, 1.0, 2.0, 4.0):
    for n_test in (1, 7, 50, 200):
        dist = visit_distribution(m_test, n_test)
        assert abs(dist.sum() - 1) < 1e-10
        direct = rel_spread(dist)
        assert abs(direct / spread_law(m_test, n_test) - 1) < 1e-8
        thickness = g * moments(dist)[0]
        fixed_h = np.sqrt(g * np.exp(-m_test) / thickness)
        assert abs(direct / fixed_h - 1) < 1e-8

# ---- main law against simulated visit times ----
rng = np.random.default_rng(12345)
particles = 20000
times = np.cumsum(rng.exponential(1 / m, (particles, 200)), axis=1)
assert times[:, -1].min() > n
cycle = np.floor(times)
first_in_cycle = np.diff(cycle, axis=1, prepend=-1) != 0
layers = (first_in_cycle & (times < n)).sum(axis=1)
visits = (times < n).sum(axis=1)
sim_spread = layers.std() / layers.mean()
sim_every_visit = visits.std() / visits.mean()
every_visit = 1 / np.sqrt(n * m)
# sampling error of a standard deviation is about 0.5 percent here
assert abs(sim_spread / spread_law(m, n) - 1) < 0.02
assert abs(sim_every_visit / every_visit - 1) < 0.02
assert sim_spread < sim_every_visit

# ---- visits needed for a wanted spread ----
m_needed = np.log1p(1 / (n * target**2))
m_root = brentq(
    lambda x: rel_spread(visit_distribution(x, n)) - target, 1, 8)
assert abs(m_root - m_needed) < 1e-6

# ---- example ----
base = visit_distribution(m, n)
mean_layers, var_layers = moments(base)
p = -np.expm1(-m)
mean_h = g * mean_layers
std_h = g * np.sqrt(var_layers)
r = spread_law(m, n)
thin = base[np.arange(n + 1) < 0.9 * mean_layers].sum()

# ---- neglected effect: a visit does not fully saturate ----
mass = molar_mass * 1e-3 / const.N_A
kT = const.k * T
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * kT)
v_th = np.sqrt(kT / mass)
flux_integral = pressure / kT * v_th * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]
assert abs(flux_integral / flux - 1) < 1e-8
rate = reaction_prob * flux * site_area * 1e-18


def partial_saturation(site_rate):
    """Open fraction after one visit, mean uptake, relative spread."""
    q = np.exp(-site_rate * visit_time)
    sol = solve_ivp(lambda t, y: -site_rate * y, (0, visit_time),
                    [1.0], rtol=1e-9, atol=1e-12)
    assert abs(sol.y[0, -1] - q) < 1e-6
    mean = 1 - np.exp(-m * (1 - q))
    var = np.exp(-m * (1 - q * q)) - np.exp(-2 * m * (1 - q))
    k = np.arange(120)
    w = poisson.pmf(k, m)
    uptake = 1 - q ** k
    mean_sum = w @ uptake
    var_sum = w @ (uptake - mean_sum) ** 2
    assert abs(mean - mean_sum) < 1e-10
    assert abs(var - var_sum) < 1e-10
    return q, mean, np.sqrt(var / n) / mean


q_full, up_full, r_full = partial_saturation(rate)
q_low, up_low, r_low = partial_saturation(rate / 10)

# ---- neglected effect: water dose is missed at random too ----
pw = -np.expm1(-m_water)
# surface states: 0 ready for precursor, 1 still precursor-terminated
water_stay = np.array([[1 - p, 0], [pw, 1 - pw]])
water_grow = np.array([[p * pw, p * (1 - pw)], [0, 0]])
ready = np.array([1.0, 0.0])
water = layer_distribution(water_stay, water_grow, ready, n)
r_water = rel_spread(water)
h_water = g * moments(water)[0]
gap_mean = (1 - pw) / pw + 1 / p
gap_var = (1 - pw) / pw**2 + (1 - p) / p**2
n_long = 2000
long_run = rel_spread(
    layer_distribution(water_stay, water_grow, ready, n_long))
renewal = np.sqrt(gap_var / (gap_mean * n_long))
# start-up terms are of relative order 1/n_long
assert abs(long_run / renewal - 1) < 2e-3
r_water_long = np.sqrt(gap_var / (gap_mean * n))

# ---- neglected effect: lasting differences in m ----
m_pair = m * np.array([1 - m_variation, 1 + m_variation])
p_pair = -np.expm1(-m_pair)
floor = p_pair.std() / p_pair.mean()
r_lasting = np.sqrt((p_pair * (1 - p_pair)).mean() / n
                    + p_pair.var()) / p_pair.mean()
mixture = sum(visit_distribution(x, n) for x in m_pair) / 2
assert abs(rel_spread(mixture) / r_lasting - 1) < 1e-8
mixture_long = sum(visit_distribution(x, 5000) for x in m_pair) / 2
# after 5000 cycles the random part, added in quadrature, raises
# the spread less than one percent above the floor
assert abs(rel_spread(mixture_long) / floor - 1) < 0.01

# ---- neglected effect: memory between cycles ----
# states: 0 hit in previous cycle, 1 missed in previous cycle
hit_after = np.array([p + rho * (1 - p), p * (1 - rho)])
mem_grow = np.column_stack([hit_after, np.zeros(2)])
mem_stay = np.column_stack([np.zeros(2), 1 - hit_after])
memory = layer_distribution(
    mem_stay, mem_grow, np.array([p, 1 - p]), n)
r_memory = rel_spread(memory)
mem_var = p * (1 - p) * (n * (1 + rho) / (1 - rho)
                         - 2 * rho * (1 - rho**n) / (1 - rho)**2)
assert abs(r_memory / (np.sqrt(mem_var) / (n * p)) - 1) < 1e-8
mem_factor = np.sqrt((1 + rho) / (1 - rho))

# ---- output ----
print(f"growth per saturated cycle g = {g:.2f} nm")
print(f"cycles n = {n}")
print(f"mean visits per cycle m = {m:.1f}")
print(f"miss probability exp(-m) = {1 - p:.4f}")
print(f"hit probability p = {p:.4f}")
print(f"mean number of layers = {mean_layers:.2f}")
print(f"std of number of layers = {np.sqrt(var_layers):.3f}")
print(f"mean thickness = {mean_h:.3f} nm")
print(f"std of thickness = {std_h:.3f} nm")
print(f"relative spread, law = {100 * r:.2f} %")
print(f"simulated particles = {particles}")
print(f"relative spread, simulation = {100 * sim_spread:.2f} %")
print(f"spread if every visit deposits = {100 * every_visit:.2f} %")
print(f"particles >10% below mean thickness = {100 * thin:.2f} %")
print(f"target spread = {100 * target:.1f} %")
print(f"m needed for target at n = {n}: {m_needed:.3f}")
for x in (0.5, 1.0, 2.0, 4.0):
    value = 100 * rel_spread(visit_distribution(x, n))
    print(f"spread at n = {n}, m = {x:.1f}: {value:.2f} %")
for x in (10, 200):
    value = 100 * rel_spread(visit_distribution(m, x))
    print(f"spread at m = {m:.1f}, n = {x}: {value:.2f} %")
print(f"temperature = {T:.0f} K")
print(f"precursor pressure = {pressure_torr:.2f} Torr")
print(f"visit duration = {visit_time:.2f} s")
print(f"reaction probability = {reaction_prob:.4f}")
print(f"area per adsorbed molecule = {site_area:.2f} nm^2")
print(f"precursor molar mass = {molar_mass:.2f} g/mol")
print(f"impingement flux = {flux * 1e-4:.3e} cm^-2 s^-1")
print(f"site reaction rate = {rate:.2f} s^-1")
print(f"open fraction after one visit = {q_full:.4f}")
print(f"  mean uptake per cycle = {up_full:.4f} layer")
print(f"  relative spread = {100 * r_full:.2f} %")
print(f"open fraction, pressure/10 = {q_low:.4f}")
print(f"  mean uptake per cycle = {up_low:.4f} layer")
print(f"  mean thickness = {g * n * up_low:.3f} nm")
print(f"  relative spread = {100 * r_low:.2f} %")
print(f"random water dose, mean visits = {m_water:.1f}")
print(f"  mean thickness = {h_water:.3f} nm")
print(f"  relative spread = {100 * r_water:.2f} %")
print(f"  gap between layers, mean = {gap_mean:.4f} cycles")
print(f"  gap between layers, variance = {gap_var:.4f} cycles^2")
print(f"  large-n formula at n = {n}: {100 * r_water_long:.2f} %")
print(f"lasting variation of m = +/-{100 * m_variation:.0f} %")
print(f"  hit probabilities = {p_pair[0]:.4f}, {p_pair[1]:.4f}")
print(f"  relative spread = {100 * r_lasting:.2f} %")
print(f"  floor for many cycles = {100 * floor:.2f} %")
print(f"cycle-to-cycle correlation = {rho:.1f}")
print(f"  relative spread = {100 * r_memory:.2f} %")
print(f"  large-n factor on spread = {mem_factor:.3f}")
print("checks complete")
```

Running it gives:

```
growth per saturated cycle g = 0.11 nm
cycles n = 50
mean visits per cycle m = 2.0
miss probability exp(-m) = 0.1353
hit probability p = 0.8647
mean number of layers = 43.23
std of number of layers = 2.419
mean thickness = 4.756 nm
std of thickness = 0.266 nm
relative spread, law = 5.59 %
simulated particles = 20000
relative spread, simulation = 5.58 %
spread if every visit deposits = 10.00 %
particles >10% below mean thickness = 3.20 %
target spread = 2.0 %
m needed for target at n = 50: 3.932
spread at n = 50, m = 0.5: 17.56 %
spread at n = 50, m = 1.0: 10.79 %
spread at n = 50, m = 2.0: 5.59 %
spread at n = 50, m = 4.0: 1.93 %
spread at m = 2.0, n = 10: 12.51 %
spread at m = 2.0, n = 200: 2.80 %
temperature = 450 K
precursor pressure = 0.10 Torr
visit duration = 0.10 s
reaction probability = 0.0010
area per adsorbed molecule = 0.25 nm^2
precursor molar mass = 72.09 g/mol
impingement flux = 1.950e+19 cm^-2 s^-1
site reaction rate = 48.76 s^-1
open fraction after one visit = 0.0076
  mean uptake per cycle = 0.8626 layer
  relative spread = 5.60 %
open fraction, pressure/10 = 0.6141
  mean uptake per cycle = 0.5378 layer
  mean thickness = 2.958 nm
  relative spread = 7.16 %
random water dose, mean visits = 2.0
  mean thickness = 4.200 nm
  relative spread = 7.38 %
  gap between layers, mean = 1.3130 cycles
  gap between layers, variance = 0.3620 cycles^2
  large-n formula at n = 50: 7.43 %
lasting variation of m = +/-20 %
  hit probabilities = 0.7981, 0.9093
  relative spread = 8.71 %
  floor for many cycles = 6.51 %
cycle-to-cycle correlation = 0.3
  relative spread = 7.57 %
  large-n factor on spread = 1.363
checks complete
```
